**Auxiliary density matrix method: projection, idempotency defect and Kohn-Sham matrix**

With primary and auxiliary overlaps $S$, $\hat S$, mixed overlap $Q$, occupied orbitals $C$ and $D=2CC^T$, the projected density matrix is $\hat D=ADA^T$ with $A=\hat S^{-1}Q$, and $\hat D/2$ is idempotent if and only if all eigenvalues of $\Lambda=C^TA^T\hat SAC$ are 0 or 1. For a hybrid with exact-exchange fraction $a$, exact exchange of $\hat D$ plus a GGA correction gives $F=h+J+V_{xc}^{\rm GGA}[D]+aA^T(-\frac12\hat K-\hat V_x)A$. The program asserts the projection against a weighted least-squares fit, residual overlaps, subspace angles and the electron count on a grid, and it asserts $F$ against central differences of the energy in general, virtual-virtual, rotation and occupation directions. It also asserts agreement with the PySCF PBE0 energy and Fock matrix when the auxiliary basis contains the primary one, the eigenvalues 0, 0, 0, 1, 1 for neon with an s-only auxiliary basis, and the orbital gradient of the auxiliary term in the purified variant. For water with PBE0, def2-TZVP and a 3-21G auxiliary basis, the eigenvalues run from 0.9814 to 0.9995 and 0.072 electrons are lost. The correction changes the exchange error at the PBE0 density from +0.0426 to −0.0053 hartree, and the self-consistent energy lies 0.0017 hartree below PBE0. With purification the corrected exchange error is larger in size, −0.0310 hartree.

## Numerical check

```python
# Auxiliary density matrix method (ADMM), closed shell, hartree atomic units.
# S, Sa: primary / auxiliary overlap; Q[a,m] = <aux_a|prim_m>; C: occupied orbitals,
# P = C C^T, D = 2P.  Results under test:
#   projection  Chat = A C, Phat = A P A^T, A = Sa^-1 Q
#   Lam = Chat^T Sa Chat, 1-Lam = residual overlap, Phat idempotent iff eigenvalues in {0,1}
#   E = Enuc + Tr hD + Tr DJ/2 + Exc_PBE[D] + a (ExHF[Dhat] - ExPBE[Dhat]),  Dhat = A D A^T
#   F = dE/dD = h + J + Vxc_PBE[D] + A^T W A,  W = a(-Khat/2 - Vx_hat)
#   purified Ptil = Chat Lam^-1 Chat^T: dE_aux = 4 Tr(dC^T G), G = A^T(1-Sa Ptil) W Chat Lam^-1
import numpy as np
from scipy.linalg import eigh, expm, subspace_angles
from scipy.integrate import quad
from scipy.constants import physical_constants
from pyscf import gto, scf, dft, lib, ao2mo

lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]
a_x = 0.25
rng = np.random.default_rng(1)

def mpow(M, p):
    e, U = np.linalg.eigh(M)
    return (U * e**p) @ U.T

def gga(ao, w, D, code):
    c = ao[0] @ D
    rho = np.array([(1 if k == 0 else 2) * np.einsum('pi,pi->p', c, ao[k]) for k in range(4)])
    exc, vxc = dft.libxc.eval_xc(code, rho, spin=0, deriv=1)[:2]
    t = (0.5 * w * vxc[0])[:, None] * ao[0]
    for k in (1, 2, 3):
        t += (2 * w * vxc[1] * rho[k])[:, None] * ao[k]
    V = ao[0].T @ t
    return np.dot(w * rho[0], exc), V + V.T

def ex_hf(eri, D):
    return -0.25 * np.einsum('ikjl,ij,kl->', eri, D, D)

class ADMM:
    def __init__(s, mol, aux):
        s.mol, s.n = mol, mol.nao
        s.S = mol.intor('int1e_ovlp')
        s.h = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
        s.eri = ao2mo.restore(1, mol.intor('int2e', aosym='s8'), s.n)
        s.Sa = aux.intor('int1e_ovlp')
        s.Q = gto.intor_cross('int1e_ovlp', aux, mol)
        s.A = np.linalg.solve(s.Sa, s.Q)
        s.eria = aux.intor('int2e')
        s.g = dft.gen_grid.Grids(mol)
        s.g.atom_grid, s.g.prune = (60, 194), None
        s.g.build()
        s.w = s.g.weights
        s.ao = dft.numint.eval_ao(mol, s.g.coords, deriv=1)
        s.aoa = dft.numint.eval_ao(aux, s.g.coords, deriv=1)
    def aux_term(s, Da):
        e, V = gga(s.aoa, s.w, Da, 'PBE,')
        K = np.einsum('ikjl,kl->ij', s.eria, Da)
        return a_x * (ex_hf(s.eria, Da) - e), a_x * (-0.5 * K - V)
    def energy_fock(s, D):
        J = (s.eri.reshape(s.n**2, -1) @ D.ravel()).reshape(s.n, s.n)
        exc, V = gga(s.ao, s.w, D, 'PBE,PBE')
        ea, W = s.aux_term(s.A @ D @ s.A.T)
        E = s.mol.energy_nuc() + np.sum(D * (s.h + 0.5 * J)) + exc + ea
        return E, s.h + J + V + s.A.T @ W @ s.A
    def pbe0(s):
        mf = dft.RKS(s.mol, xc='PBE0')
        mf.chkfile, mf.grids, mf.conv_tol = None, s.g, 1e-10
        return mf

def fd(f, h):
    return (f(h) - f(-h)) / (2 * h)

def row(v, d=6):
    return ' '.join('%.*f' % (d, x) for x in v)

# two-Gaussian model
al, be = 1.0, 0.5
gau = lambda r, z: (2 * z / np.pi)**0.75 * np.exp(-z * r * r)
ov = quad(lambda r: 4 * np.pi * r * r * gau(r, al) * gau(r, be), 0, 30)[0]
lam_m = (2 * np.sqrt(al * be) / (al + be))**3
assert abs(ov**2 - lam_m) < 1e-9
print('model alpha, beta = %.1f %.1f bohr^-2' % (al, be))
print('model lambda = %.6f, lambda(1-lambda) = %.6f' % (lam_m, lam_m * (1 - lam_m)))

# water
r_oh, ang = 0.96, 104.5
th = np.radians(ang / 2)
geo = [('O', (0, 0, 0)), ('H', (0, r_oh * np.sin(th), r_oh * np.cos(th))),
       ('H', (0, -r_oh * np.sin(th), r_oh * np.cos(th)))]
water = lambda b: gto.M(atom=geo, basis=b, verbose=0)
m = ADMM(water('def2-tzvp'), water('3-21g'))
no, n, na = 5, m.n, m.Sa.shape[0]
uniq = lambda k: (k * (k + 1) // 2) * (k * (k + 1) // 2 + 1) // 2
print('H2O r(OH) = %.2f angstrom, angle = %.1f deg, a = %.2f' % (r_oh, ang, a_x))
print('basis functions primary, auxiliary = %d %d; grid points = %d' % (n, na, np.count_nonzero(m.w)))
print('unique ERIs primary, auxiliary = %d %d, ratio %.1f' % (uniq(n), uniq(na), uniq(n) / uniq(na)))
mf = m.pbe0()
E0 = mf.kernel()
assert mf.converged
C0 = mf.mo_coeff
C, Cv = C0[:, :no], C0[:, no:]
D0 = 2 * C @ C.T

# projection against weighted least squares on the grid (tolerances: quadrature error)
sw = np.sqrt(np.clip(m.w, 0, None))[:, None]
psi, chi = sw * (m.ao[0] @ C), sw * m.aoa[0]
Cfit = np.linalg.lstsq(chi, psi, rcond=None)[0]
Ch = m.A @ C
dev_fit = abs(Cfit - Ch).max()
assert dev_fit < 1e-3
Lam = Ch.T @ m.Sa @ Ch
lam = np.linalg.eigvalsh(Lam)
res = psi - chi @ Cfit
assert abs(res.T @ res - (np.eye(no) - Lam)).max() < 5e-5
assert abs(np.sort(np.cos(subspace_angles(psi, chi))**2) - lam).max() < 1e-4
Ph = m.A @ (D0 / 2) @ m.A.T
X = mpow(m.Sa, 0.5) @ Ph @ mpow(m.Sa, 0.5)
ev = np.linalg.eigvalsh(X)
assert abs(ev[-no:] - lam).max() < 1e-10 and abs(ev[:-no]).max() < 1e-10
assert lam.min() > 0 and lam.max() < 1 - 1e-6
assert abs(Ph @ m.Sa @ Ph - Ph - Ch @ (Lam - np.eye(no)) @ Ch.T).max() < 1e-10
dtr, dfr = np.trace(X - X @ X), np.linalg.norm(X @ X - X)
assert abs(dtr - np.sum(lam * (1 - lam))) < 1e-10 and dtr > 1e-3
assert abs(dfr - np.sqrt(np.sum((lam * (1 - lam))**2))) < 1e-10
Ngrid = np.sum((chi @ (2 * Ph)) * chi)
assert abs(Ngrid - 2 * lam.sum()) < 2e-4
print('max |grid fit - A C| = %.1e' % dev_fit)
print('diag Lam (canonical MOs) = ' + row(np.diag(Lam)))
print('eigenvalues lambda = ' + row(lam))
print('Nhat = 2 Tr Lam = %.6f, quadrature %.6f, lost %.6f electrons' % (2 * lam.sum(), Ngrid, 2 * no - 2 * lam.sum()))
print('defect trace = %.6f, Frobenius = %.6f' % (dtr, dfr))

# exchange energies at the PBE0 density
xh, xha = ex_hf(m.eri, D0), ex_hf(m.eria, 2 * Ph)
xg, xga = gga(m.ao, m.w, D0, 'PBE,')[0], gga(m.aoa, m.w, 2 * Ph, 'PBE,')[0]
err_raw, err_cor = xha - xh, xha + xg - xga - xh
assert abs(err_cor) < abs(err_raw)
Efix, Ffix = m.energy_fock(D0)
assert abs(Efix - E0 - a_x * err_cor) < 1e-6
print('ExHF[D] = %.6f, ExHF[Dhat] = %.6f hartree' % (xh, xha))
print('ExPBE[D] = %.6f, ExPBE[Dhat] = %.6f hartree' % (xg, xga))
print('ExHF diff = %.6f, ExPBE diff = %.6f hartree (primary - aux)' % (xh - xha, xg - xga))
print('exchange error raw = %.6f, corrected = %.6f hartree' % (err_raw, err_cor))
print('a * error raw = %.6f, corrected = %.6f hartree' % (a_x * err_raw, a_x * err_cor))

# F against finite differences, at a positive definite non-idempotent D
Db = D0 + 0.1 * Cv @ Cv.T
Fb = m.energy_fock(Db)[1]
Wb = m.A.T @ m.aux_term(m.A @ Db @ m.A.T)[1] @ m.A
for name in ('full', 'virt-virt'):
    Y = rng.standard_normal((n, n)); Y += Y.T
    if name != 'full':
        Y[:no, :] = 0; Y[:, :no] = 0
    Z = C0 @ (Y / np.linalg.norm(Y, 2)) @ C0.T
    g_tot = fd(lambda t: m.energy_fock(Db + t * Z)[0], 1e-4)
    g_aux = fd(lambda t: m.aux_term(m.A @ (Db + t * Z) @ m.A.T)[0], 1e-4)
    assert abs(g_tot - np.sum(Fb * Z)) < 1e-5
    assert abs(g_aux - np.sum(Wb * Z)) < 1e-5 and abs(g_aux) > 1e-4
    print('%s: dE FD %.6f, Tr FZ %.6f; aux FD %.6f, formula %.6f hartree'
          % (name, g_tot, np.sum(Fb * Z), g_aux, np.sum(Wb * Z)))

def rot_grad(Call, k):
    kap = np.zeros((n, n)); kap[no:, :no] = k; kap[:no, no:] = -k.T
    def f(t):
        Co = (Call @ expm(t * kap))[:, :no]
        return m.energy_fock(2 * Co @ Co.T)[0]
    return fd(f, 2e-4)

gvo = Cv.T @ Ffix @ C
k0 = gvo / np.linalg.norm(gvo)
g0 = rot_grad(C0, k0)
assert abs(g0 - 4 * np.linalg.norm(gvo)) < 5e-6 and g0 > 1e-3
print('rotation gradient at PBE0 orbitals: FD %.6f, formula %.6f hartree' % (g0, 4 * np.linalg.norm(gvo)))

# self-consistent ADMM with DIIS
D, Fs, Es, done = D0, [], [], False
for it in range(60):
    E1, F = m.energy_fock(D)
    er = F @ D @ m.S; er = er - er.T
    if abs(er).max() < 1e-7:
        done = True
        break
    Fs, Es = (Fs + [F])[-6:], (Es + [er.ravel()])[-6:]
    q = len(Fs)
    B = -np.ones((q + 1, q + 1)); B[q, q] = 0
    B[:q, :q] = np.array(Es) @ np.array(Es).T / (Es[-1] @ Es[-1])
    cf = np.linalg.solve(B, np.r_[np.zeros(q), -1.0])[:q]
    Co = eigh(sum(c * f for c, f in zip(cf, Fs)), m.S)[1][:, :no]
    D = 2 * Co @ Co.T
assert done and E1 < Efix
eps, C1 = eigh(F, m.S)
kr = rng.standard_normal((n - no, no)); kr /= np.linalg.norm(kr)
gmax = max(abs(rot_grad(C1, kr)), abs(rot_grad(C1, k0)))
assert gmax < 5e-6
hh = np.outer(C1[:, no - 1], C1[:, no - 1])
jan = fd(lambda t: m.energy_fock(D + t * hh)[0], 1e-4)
assert abs(jan - eps[no - 1]) < 1e-6
e0 = mf.mo_energy
print('rotation gradient at ADMM solution: FD %.1e hartree' % gmax)
print('E PBE0 = %.6f hartree' % E0)
print('E ADMM at PBE0 density = %.6f, self-consistent = %.6f hartree' % (Efix, E1))
print('relaxation = %.6f hartree' % (E1 - Efix))
print('E ADMM - E PBE0 = %.6f hartree = %.4f eV' % (E1 - E0, (E1 - E0) * EV))
print('Nhat self-consistent = %.6f electrons' % np.sum((m.A @ D @ m.A.T) * m.Sa))
print('HOMO PBE0 %.6f, ADMM %.6f, dE/dn FD %.6f hartree' % (e0[no - 1], eps[no - 1], jan))
print('LUMO PBE0 %.6f, ADMM %.6f hartree' % (e0[no], eps[no]))
for lab, e in (('PBE0', e0), ('ADMM', eps)):
    print('gap %s = %.6f hartree = %.4f eV' % (lab, e[no] - e[no - 1], (e[no] - e[no - 1]) * EV))

# purified variant, at the PBE0 orbitals
def ptil(Co):
    Cc = m.A @ Co
    return Cc @ np.linalg.solve(Cc.T @ m.Sa @ Cc, Cc.T)
Pt, Pm = ptil(C), Ph.copy()
for _ in range(20):
    PS = Pm @ m.Sa
    Pm = 3 * PS @ Pm - 2 * PS @ PS @ Pm
assert abs(Pm - Pt).max() < 1e-9 and abs(np.sum(Pt * m.Sa) - no) < 1e-10
Ct = Ch @ mpow(Lam, -0.5)
dist = lambda T: 2 * no - 2 * np.trace(T.T @ m.Q @ C)
for _ in range(30):
    T = Ct + 0.01 * rng.standard_normal(Ct.shape)
    assert dist(T @ mpow(T.T @ m.Sa @ T, -0.5)) > dist(Ct)
Wt = m.aux_term(2 * Pt)[1]
G = m.A.T @ (np.eye(na) - m.Sa @ Pt) @ Wt @ Ch @ np.linalg.inv(Lam)
assert abs(C.T @ G).max() < 1e-9
naive = Cv.T @ m.A.T @ Wt @ Ch
kp = Cv.T @ G - naive; kp /= np.linalg.norm(kp)
gp = fd(lambda t: m.aux_term(2 * ptil(C + t * Cv @ kp))[0], 2e-4)
assert abs(gp - 4 * np.sum(kp * (Cv.T @ G))) < 5e-6
assert abs(gp - 4 * np.sum(kp * naive)) > 1e-3
print('purified gradient: FD %.6f, G %.6f, A^T W A form %.6f hartree'
      % (gp, 4 * np.sum(kp * (Cv.T @ G)), 4 * np.sum(kp * naive)))
err_p = ex_hf(m.eria, 2 * Pt) + xg - gga(m.aoa, m.w, 2 * Pt, 'PBE,')[0] - xh
print('purified exchange error raw = %.6f, corrected = %.6f hartree' % (ex_hf(m.eria, 2 * Pt) - xh, err_p))

# auxiliary basis containing the primary one: ADMM must equal PBE0 of PySCF
bO, bH = gto.basis.load('6-31g', 'O'), gto.basis.load('6-31g', 'H')
s = ADMM(water({'O': bO, 'H': bH}), water({'O': bO + [[2, [0.8, 1.0]]], 'H': bH}))
Cs = eigh(s.h, s.S)[1][:, :no]
Ds = 2 * Cs @ Cs.T
Es_, Fs_ = s.energy_fock(Ds)
ms = s.pbe0()
dE = abs(Es_ - ms.energy_tot(dm=Ds))
dF = abs(Fs_ - s.h - ms.get_veff(s.mol, Ds)).max()
Psup = s.A @ Ds @ s.A.T / 2
dI = abs(Psup @ s.Sa @ Psup - Psup).max()
assert dE < 1e-7 and dF < 1e-6 and dI < 1e-9
print('superset aux: |dE| %.1e, max|dF| %.1e hartree, defect %.1e' % (dE, dF, dI))

# Ne atom, auxiliary basis = s shells of the primary basis: idempotent but electrons lost
bN = gto.basis.load('cc-pvdz', 'Ne')
ne = gto.M(atom='Ne 0 0 0', basis={'Ne': bN}, verbose=0)
nea = gto.M(atom='Ne 0 0 0', basis={'Ne': [b for b in bN if b[0] == 0]}, verbose=0)
hf = scf.RHF(ne); hf.chkfile = None; hf.kernel()
Sn = nea.intor('int1e_ovlp')
Cn = np.linalg.solve(Sn, gto.intor_cross('int1e_ovlp', nea, ne)) @ hf.mo_coeff[:, :5]
ln, Pn = np.linalg.eigvalsh(Cn.T @ Sn @ Cn), Cn @ Cn.T
assert abs(ln - np.array([0, 0, 0, 1, 1])).max() < 1e-8
assert abs(Pn @ Sn @ Pn - Pn).max() < 1e-8
print('Ne RHF/cc-pVDZ, s-only aux: lambda = ' + row(abs(ln), 4))
print('Ne Nhat = %.4f electrons, defect %.1e' % (2 * ln.sum(), abs(Pn @ Sn @ Pn - Pn).max()))
print('all good')
```

Printed output:

```
model alpha, beta = 1.0 0.5 bohr^-2
model lambda = 0.838052, lambda(1-lambda) = 0.135721
H2O r(OH) = 0.96 angstrom, angle = 104.5 deg, a = 0.25
basis functions primary, auxiliary = 43 13; grid points = 34888
unique ERIs primary, auxiliary = 447931 4186, ratio 107.0
max |grid fit - A C| = 1.5e-06
diag Lam (canonical MOs) = 0.999274 0.997638 0.997331 0.988312 0.981445
eigenvalues lambda = 0.981445 0.988305 0.997331 0.997382 0.999537
Nhat = 2 Tr Lam = 9.928002, quadrature 9.928007, lost 0.071998 electrons
defect trace = 0.035504, Frobenius = 0.021894
ExHF[D] = -8.935873, ExHF[Dhat] = -8.893306 hartree
ExPBE[D] = -8.929554, ExPBE[Dhat] = -8.881646 hartree
ExHF diff = -0.042567, ExPBE diff = -0.047908 hartree (primary - aux)
exchange error raw = 0.042567, corrected = -0.005341 hartree
a * error raw = 0.010642, corrected = -0.001335 hartree
full: dE FD 2.007175, Tr FZ 2.007175; aux FD 0.034996, formula 0.034996 hartree
virt-virt: dE FD -3.519073, Tr FZ -3.519073; aux FD 0.012004, formula 0.012004 hartree
rotation gradient at PBE0 orbitals: FD 0.124960, formula 0.124961 hartree
rotation gradient at ADMM solution: FD 5.9e-09 hartree
E PBE0 = -76.377323 hartree
E ADMM at PBE0 density = -76.378658, self-consistent = -76.379011 hartree
relaxation = -0.000353 hartree
E ADMM - E PBE0 = -0.001688 hartree = -0.0459 eV
Nhat self-consistent = 9.927325 electrons
HOMO PBE0 -0.326926, ADMM -0.328960, dE/dn FD -0.328960 hartree
LUMO PBE0 0.031304, ADMM 0.032262 hartree
gap PBE0 = 0.358230 hartree = 9.7479 eV
gap ADMM = 0.361223 hartree = 9.8294 eV
purified gradient: FD 0.006774, G 0.006774, A^T W A form -0.050497 hartree
purified exchange error raw = -0.035765, corrected = -0.031002 hartree
superset aux: |dE| 1.3e-13, max|dF| 1.4e-14 hartree, defect 1.8e-15
Ne RHF/cc-pVDZ, s-only aux: lambda = 0.0000 0.0000 0.0000 1.0000 1.0000
Ne Nhat = 4.0000 electrons, defect 2.2e-16
all good
```
